\section*{Diffusion length of minority carriers in a uniform drift field}

\textbf{Conventions.} I treat minority electrons in a p-type layer, in one dimension and in steady state. The charge $q$ is positive, $k$ is Boltzmann's constant and $T$ the temperature. I write $q\mathcal{E}=-dE_c/dx$ for the force on an electron, so that $\mathcal{E}>0$ pushes electrons towards $+x$. In a homogeneous material $\mathcal{E}$ is minus the electrostatic field; in a graded material it also contains the change of the band edge with composition. ``Downstream'' means along the force, ``upstream'' against it.

\textbf{Premises.} Mobility $\mu$, lifetime $\tau$ and the effective densities of states $N_c$, $N_v$ are uniform. Both carrier types are nondegenerate. Injection is low, and the bands under light are those of equilibrium.

\subsection*{Problem 1. From a graded gap to a drift field}

A neutral p-type layer with uniform acceptor density $N_A$, fully ionised, has a gap that falls linearly from $E_g(0)$ at $x=0$ to $E_g(W)$ at $x=W$. Find $\mathcal{E}$ and the electron flux.

\textbf{Solution.} Neutrality fixes the hole density at $p=N_A$, where I neglect the minority density. For nondegenerate holes
\begin{equation}
E_F-E_v=kT\ln\frac{N_v}{N_A}.
\end{equation}
The right-hand side is uniform, and in equilibrium $E_F$ is uniform as well. Hence $E_v$ is flat, and the whole change of the gap appears in $E_c=E_v+E_g$:
\begin{equation}
\mathcal{E}=-\frac{1}{q}\frac{dE_g}{dx}=\frac{E_g(0)-E_g(W)}{qW}.
\label{field}
\end{equation}
A gap that narrows towards $x=W$ therefore drives electrons towards $x=W$, with a uniform force.

For the flux I start from the gradient of the electron quasi-Fermi level $E_{Fn}=E_c+kT\ln(n/N_c)$:
\begin{equation}
j=-\frac{\mu n}{q}\frac{dE_{Fn}}{dx}
=\mu\mathcal{E}\,n-D\frac{dn}{dx},\qquad D=\frac{\mu kT}{q}.
\label{flux}
\end{equation}
Here $j$ is a particle flux, counted positive towards $+x$. The Einstein relation for $D$ comes out of the same step.

\subsection*{Problem 2. The two decay lengths}

Find the spatial decay of the excess electron density in a region without generation, downstream and upstream of a source.

\textbf{Solution.} The equilibrium density $n_0(x)$ carries no flux, because $E_{Fn}=E_F$ is then uniform. Since (\ref{flux}) is linear in $n$, the excess density $\Delta n=n-n_0$ carries the whole flux. With recombination at the rate $\Delta n/\tau$, continuity gives
\begin{equation}
D\frac{d^2\Delta n}{dx^2}-\mu\mathcal{E}\frac{d\Delta n}{dx}-\frac{\Delta n}{\tau}=0 .
\end{equation}
I divide by $D$ and set
\begin{equation}
L=\sqrt{D\tau},\qquad a=\frac{\mu\mathcal{E}}{2D}=\frac{q\mathcal{E}}{2kT}.
\end{equation}
The trial function $\Delta n\propto e^{rx}$ then requires
\begin{equation}
r^2-2ar-\frac{1}{L^2}=0,\qquad r=a\pm\sqrt{a^2+\frac{1}{L^2}} .
\label{char}
\end{equation}
The product of the roots is $-1/L^2$, so one root is negative and one positive. The negative root describes decay towards $+x$, as $e^{-x/L_+}$. The positive root describes decay towards $-x$, as $e^{x/L_-}$. For $\mathcal{E}>0$ these are the downstream and the upstream length:
\begin{equation}
\frac{1}{L_\pm}=\sqrt{\left(\frac{q\mathcal{E}}{2kT}\right)^2+\frac{1}{L^2}}\;\mp\;\frac{q\mathcal{E}}{2kT}.
\label{main}
\end{equation}
The upper sign belongs to carriers that spread with the drift. At $\mathcal{E}=0$ both lengths equal $L$.

\subsection*{Problem 3. Two sum rules and the limits}

Show that $L_+L_-=L^2$ and $L_+-L_-=\mu\tau\mathcal{E}$. Then find both lengths for weak and for strong fields.

\textbf{Solution.} The product of the two right-hand sides of (\ref{main}) is $(a^2+1/L^2)-a^2=1/L^2$, which is the first rule. For the second I subtract:
\begin{equation}
L_+-L_-=L_+L_-\left(\frac{1}{L_-}-\frac{1}{L_+}\right)=2aL^2=\frac{\mu\mathcal{E}}{D}\,D\tau=\mu\tau\mathcal{E}.
\label{sum}
\end{equation}
With the dimensionless field $f=aL=q\mathcal{E}L/(2kT)$ the lengths become
\begin{equation}
L_\pm=L\left(\sqrt{1+f^2}\pm f\right).
\end{equation}
For $f\ll1$ this is $L(1\pm f)$ to first order: the field lengthens one side by as much as it shortens the other.

For strong fields I factor out $f$ and define
\begin{equation}
c=\frac{1}{2}\left(1+\sqrt{1+\frac{1}{f^2}}\right).
\end{equation}
Because $2fL=\mu\tau\mathcal{E}$ and $L/(2f)=kT/(q\mathcal{E})$,
\begin{equation}
L_+=c\,\mu\tau\mathcal{E},\qquad L_-=\frac{1}{c}\,\frac{kT}{q\mathcal{E}} .
\label{cfactor}
\end{equation}
One factor corrects both limits. It tends to 1 for $f\gg1$, that is, for $\mathcal{E}\gg kT/(qL)$. Downstream the length tends to the drift distance within one lifetime. Upstream it tends to the distance over which the force does the work $kT$, and the lifetime drops out. At finite $f$ we have $c>1$, so $L_+$ exceeds $\mu\tau\mathcal{E}$ and $L_-$ falls short of $kT/(q\mathcal{E})$.

\subsection*{Problem 4. A plane source in an unbounded layer}

Electrons are generated in the plane $x=0$ of an unbounded layer with $\mathcal{E}>0$. Which fraction recombines downstream, and what is the mean displacement between generation and recombination?

\textbf{Solution.} The density is continuous at the source and decays on both sides:
\begin{equation}
\Delta n=n_s\,e^{-x/L_+}\ (x>0),\qquad \Delta n=n_s\,e^{x/L_-}\ (x<0).
\end{equation}
The local recombination rate is $\Delta n/\tau$, so the totals on the two sides are $n_sL_+/\tau$ and $n_sL_-/\tau$. The downstream fraction is
\begin{equation}
\frac{L_+}{L_++L_-}.
\end{equation}
The mean position of recombination is the first moment of $\Delta n$ divided by its integral:
\begin{equation}
\langle x\rangle=\frac{L_+^2-L_-^2}{L_++L_-}=L_+-L_-=\mu\tau\mathcal{E}.
\end{equation}
This gives the second sum rule a meaning: the mean displacement is the drift velocity times the lifetime at every field strength, while the decay length $L_+$ is larger by $L_-$.

For the next problem I also need the flux that each exponential carries. Inserting them in (\ref{flux}) and using $2a=1/L_--1/L_+$, I get
\begin{equation}
j=+\frac{D}{L_-}\Delta n\ \ \text{for}\ e^{-x/L_+},\qquad
j=-\frac{D}{L_+}\Delta n\ \ \text{for}\ e^{x/L_-}.
\label{modes}
\end{equation}
The lengths appear crosswise: the flux of the downstream exponential contains the upstream length.

\subsection*{Problem 5. Collection across a finite emitter}

An emitter occupies $0<x<W$. Electrons are generated in a thin sheet at the front surface $x=0$, where surface recombination is absent. At $x=W$, the edge of the junction's depletion region, they are swept out, so that $\Delta n(W)=0$. Find the fraction $\eta$ that reaches the junction.

\textbf{Solution.} Both exponentials are now present. The condition at $x=W$ fixes their ratio:
\begin{equation}
\Delta n=A\left[e^{-x/L_+}-e^{-W/L_+}\,e^{-(W-x)/L_-}\right].
\label{profile}
\end{equation}
The second term makes the excess density vanish at the junction. It dies out towards the surface over the length $L_-$, which is the role of the upstream length in this device.

With (\ref{modes}) the flux is
\begin{equation}
j(x)=DA\left[\frac{e^{-x/L_+}}{L_-}+\frac{e^{-W/L_+}\,e^{-(W-x)/L_-}}{L_+}\right].
\end{equation}
No electrons are lost at the surface, so all those generated there enter with the flux $j(0)$. The collected fraction is $\eta=j(W)/j(0)$, and multiplying numerator and denominator by $L_+L_-e^{W/L_+}$ gives
\begin{equation}
\eta=\frac{L_++L_-}{L_+\,e^{W/L_+}+L_-\,e^{-W/L_-}} .
\label{eta}
\end{equation}
At zero field $L_+=L_-=L$, and (\ref{eta}) reduces to $1/\cosh(W/L)$. If $W\gg L_-$ and $L_+\ge L_-$, the second term of the denominator drops out:
\begin{equation}
\eta\simeq\left(1+\frac{L_-}{L_+}\right)e^{-W/L_+}.
\label{thick}
\end{equation}
The downstream length then sets the exponential loss with thickness.

\subsection*{Problem 6. A graded AlGaAs emitter on GaAs}

A p-type AlGaAs emitter is graded so that its gap falls linearly to that of GaAs at the depletion edge. Find the two lengths and the collected fraction at 300~K, and compare with a layer without a field.

\textbf{Solution.} For GaAs I use the compiled gap of 1.42~eV at 300~K (Wing 2021). The other parameters are assumed and define a model emitter: gap at the front surface 1.67~eV, thickness $W=1000$~nm, electron mobility 1000~cm$^2$/(V\,s) and lifetime 0.1~ns. The premises stated at the start apply, including uniform $\mu$, $\tau$, $N_c$ and $N_v$ across the grade.

Equation (\ref{field}) gives $\mathcal{E}=2.50$~kV/cm. With $kT/q=25.9$~mV the diffusion coefficient is 25.9~cm$^2$/s, and the field-free diffusion length is $L=508$~nm. The dimensionless field is $f=2.46$. From (\ref{main}) and (\ref{eta}) I obtain:

\begin{center}
\begin{tabular}{lcc}
 & no field & graded \\
\hline
$L_+$ (nm) & 508 & 2599 \\
$L_-$ (nm) & 508 & 99 \\
$\eta$ & 0.274 & 0.707
\end{tabular}
\end{center}

The column without a field keeps the same $W$, $\mu$ and $\tau$. The grade makes the downstream length larger than the emitter thickness and more than doubles the collected fraction. The thick-layer form (\ref{thick}) gives $\eta=0.707$.

The strong-field limits would be $\mu\tau\mathcal{E}=2500$~nm downstream and $kT/(q\mathcal{E})=103$~nm upstream. By (\ref{cfactor}) the actual downstream length is larger than its limit by 4.0 percent. The difference $L_+-L_-$ reproduces $\mu\tau\mathcal{E}$, as (\ref{sum}) demands.

\subsection*{Problem 7. How much grading does the emitter need?}

For an emitter with $W>L$, find the drop in gap $\Delta E_g=E_g(0)-E_g(W)$ that makes the downstream length equal to the thickness. Evaluate it for the model emitter.

\textbf{Solution.} I insert $r=-1/L_+=-1/W$ in (\ref{char}):
\begin{equation}
\frac{1}{W^2}+\frac{2a}{W}-\frac{1}{L^2}=0 .
\end{equation}
For the linear grade $2a=q\mathcal{E}/(kT)=\Delta E_g/(kTW)$. Multiplication by $W^2$ yields
\begin{equation}
\Delta E_g=kT\left[\left(\frac{W}{L}\right)^2-1\right].
\label{design}
\end{equation}
The drop needed grows with the square of the thickness at fixed $L$. For the model emitter it is 74.1~meV, less than the 250~meV of Problem 6.

At this smaller drop the first sum rule gives $L_-=L^2/W=259$~nm, and (\ref{eta}) gives $\eta=0.462$. This lies between the two fractions in the table. Equation (\ref{design}) thus marks the grading at which the drift carries the downstream length across the whole emitter; the steeper grade of Problem 6 raises collection further.